Why GaAs(110) Has a Clean Gap Yet Pins Metal Contacts

A well-cleaved GaAs(110) surface can have flat bands: no surface levels in the fundamental gap hold charge and bend them. Put a metal on the same face and the Schottky barrier responds only weakly to the metal's work function, as if the interface had a dense set of gap states. The cleavage did not create them, so the contact must have.

The resolution is that a gap without surface eigenstates still contains decaying solutions of the wave equation. A free surface rejects them because they fail its boundary condition. A metal accepts them as the tails of its own states. A solvable model shows both halves of this statement and gives the resulting pinning. It describes one sufficient mechanism; defects and reacted layers can pin as well, and are left out.

**The model surface**

Each (110) surface cell exposes one cation and one anion, each with a dangling orbital. Represent the cell by two independent chains running into the crystal, one ending on a cation and one on an anion. Each site has one orbital. Site energies alternate between +Δ on cations and −Δ on anions, measured from midgap. Hoppings from the end inward are t₁, t₂, t₁, t₂ and so on, with 0 < t₁ < t₂. The weak first hopping makes the end orbital dangle. This alternation stands in for the difference between dangling and back bonds; it is not the real GaAs band structure.

Let a be the unshifted energy of the end site: +Δ for the cation chain, −Δ for the anion chain. In a cell let A be the amplitude on the site of energy a and B that on its partner of energy −a. If amplitudes change by a factor λ per cell, the bulk equations are

(E − a)A = (t₁ + t₂/λ)B
(E + a)B = (t₁ + t₂λ)A.

Multiplying them and cancelling AB gives

E² − Δ² = t₁² + t₂² + t₁t₂(λ + 1/λ).

For a travelling wave λ = exp(iq), and λ + 1/λ = 2 cos q. The smallest |E| occurs at q = π, so the band edges are ±Ec with

Ec² = Δ² + (t₂ − t₁)².

Between them λ + 1/λ is below −2. Then λ = −exp(−κd) for the solution that decays inward, where d is the depth of one cell, and

cosh κd = (t₁² + t₂² + Δ² − E²)/(2t₁t₂).

There is such a solution at every gap energy. Whether it is a state depends on the end of the chain.

**What the free end demands**

Normalize the decaying solution to one on the end site and let r be its amplitude on the second site. The end site has no outer neighbour, so its equation would be E = a + t₁r. Define the mismatch

y(E) = E − a − t₁r.

A free unshifted chain has a surface level where y = 0. If relaxation changes the end energy from a to a + u, the condition becomes y = u.

To find y, continue the bulk solution one site outward. The missing neighbour would have amplitude r/λ, and the bulk equation for the end site then reads E − a = t₁r + t₂r/λ. Hence y = t₂r/λ, or λ = t₂r/y. Insert this in the second bulk equation:

(E + a)r = t₁ + t₂²r/y.

Multiply by y, collect r, and substitute r = (E − a − y)/t₁:

(E − a − y)[(E + a)y − t₂²] = t₁²y.

With x = E² − a² and b = x + t₂² − t₁², expansion gives

(E + a)y² − by + t₂²(E − a) = 0.

The root that vanishes at E = a is the decaying one: there r = 0, and the second bulk equation gives λ = −t₁/t₂, smaller than one in size. Rationalizing that root gives

y = 2t₂²(E − a)/[b + √(b² − 4xt₂²)].

The quantity under the root equals (t₁² + t₂² − x)² − 4t₁²t₂² = (2t₁t₂ sinh κd)². It is positive inside the gap, so the two roots do not exchange roles there. For the parameters used below b is also positive, and the denominator does not vanish.

The unrelaxed surface therefore has levels at +Δ and −Δ, both inside the gap because Δ < Ec. On real GaAs(110) the surface anion moves outward and the cation inward. The filled anion orbital falls in energy and the empty cation orbital rises. In the model, u = +U on the cation and u = −U on the anion, with U > 0.

How large must U be? First, y rises with energy. Let H be the unshifted chain Hamiltonian and ψ the decaying solution with ψ₁ = 1. By the definition of y,

(E − H)ψ = y e₁,

where e₁ is one on the end site and zero elsewhere. Differentiate with respect to E and project on ψ. Since ψ₁ is fixed, its derivative is zero, and the term ψ·(E − H)ψ′ = yψ₁′ vanishes. What remains is

y′ = Σψₙ² = (1 + r²)/(1 − λ²).

The last form is a geometric sum over cells. Thus y′ is positive, and it measures how much of the tail lies behind the end site.

On the cation chain the largest y in the gap is its value at Ec. There the square root vanishes and b = (t₂ − t₁)² + t₂² − t₁² = 2t₂(t₂ − t₁). The level leaves the gap when

U > y(Ec) = t₂(Ec − Δ)/(t₂ − t₁).

Changing the signs of both E and a changes the sign of y, so the anion level leaves through the valence edge at the same U.

For the example take a gap of 1.42 eV, Δ = 0.50 eV, t₂ = 2.50 eV and t₁ = 1.996 eV. The threshold is 2.50 × 0.21/0.504 = 1.04 eV. The chosen relaxation shift, U = 1.20 eV, exceeds it.

Motion along the surface is included by letting t₁ depend on the lateral wavevector: it falls by 60% from the zone centre to the corner. Each wavevector then has its own chain and its own, wider, local gap. Diagonalizing chains of 121 sites at the zone centre and at sixteen other lateral wavevectors finds one level per unrelaxed chain, and none in the fundamental gap after relaxation.

This does not mean that surface levels have vanished everywhere. At the zone corner t₁ = 0.80 eV and the local conduction edge is at 1.77 eV. The local threshold is 2.50 × 1.27/1.70 = 1.87 eV, more than U, so a cation surface level survives there. It lies above 0.71 eV, the bottom of the conduction band at the zone centre, and so outside the fundamental gap.

**What the metal changes**

Now bond the end site to a metal through a hopping v. Model the metal as a long chain with hopping τ and band centre at midgap. Its end Green function obeys g = 1/(E − τ²g), because removing one site leaves the same chain. At the band centre τ²g² = −1, and the outgoing solution is g = −i/τ. Eliminating the metal adds v²g = −iγ to the end energy, with

γ = v²/τ.

I use this value at all energies, which assumes a metal band wide compared with both the gap and the semiconductor bands. Keeping the finite metal band of this example would change the neutrality shift found below from 0.15 to 0.13 eV and leave the pinning slope almost unchanged. For v = 2.5 eV and τ = 5 eV, γ = 6.25/5 = 1.25 eV.

The decaying solution now obeys

(E − H − u + iγ)ψ = (y − u + iγ)e₁,

where u and iγ act on the end site alone. Dividing by the factor on the right gives the Green function from the end site to site n:

Gₙ₁ = ψₙ/(y − u + iγ).

The free surface has a state only where y − u = 0; elsewhere in the gap its Green function is real. In the contact the metal supplies the outer amplitude that the free surface lacked, and the term iγ gives the Green function an imaginary part, and so a density of states, at every gap energy.

The density of states on site n is −Im Gₙₙ/π. To evaluate it, write

G − G† = G[(G†)⁻¹ − G⁻¹]G†.

The bracket is −2iγ on the end site and zero elsewhere, since the bulk has no states of its own at gap energies. Therefore −Im Gₙₙ = γ|Gₙ₁|². Summing over sites gives the gap density per chain and spin:

D₁(E) = (γ/π) y′/[(y − u)² + γ²].

These are metal-induced gap states. Their density falls into the semiconductor as exp(−2κz) from cell to cell. At midgap the decay length 1/(2κ) is 0.63 nm at the zone centre and 0.17 nm at the corner.

The limits separate the two kinds of surface. As γ → 0 on the relaxed surface, y − u stays nonzero and D₁ vanishes in proportion to γ. On the unrelaxed surface y passes through zero at E = a, and D₁ sharpens into the original surface level with unit weight. At fixed energy D₁ is largest when γ = |y − u|; beyond that, a stronger bond lowers it, because the weight of the end orbital is spread over a wider range of energy.

A continuum at gap energies is essential. With an explicit metal chain of 4000 sites, the semiconductor weight of all states within 0.45 eV of midgap, for the relaxed cation chain at the zone centre, is 0.996 times the wide-band prediction. The last digit reflects the discrete metal levels: chains of 4000 to 6000 sites give 0.988 to 0.996, and a semi-infinite metal chain gives 0.990. If the band of a 400-site partner is instead centred at 100 eV, with the same bond and hopping, the relaxed chains have no level in the gap.

At the zone centre and midgap, the cation chain has b = 2.016 eV² and √(b² − 4xt₂²) = 3.212 eV², so

y = 12.5 × (−0.50)/5.228 = −1.195 eV.

The tail norm is y′ = 2.39. Then

D₁ = (1.25 × 2.39/π)/(2.395² + 1.25²) = 0.130 per eV.

The anion chain gives the same value at midgap. Two chains and two spins in a cell of 0.2257 nm² give 2.3×10¹⁴ /(eV cm²). Averaging over the lateral wavevectors lowers this to D = 1.94×10¹⁴ /(eV cm²).

**Where the states come from, and where they are neutral**

The metal does not add orbitals to the semiconductor. Let g_u be the end Green function of the relaxed chain before contact; in the gap g_u = 1/(y − u). Adding −iγ to the end site changes the trace of the Green function by

−iγ(G₀²)₁₁/(1 + iγg_u),

where G₀ is the full Green function before contact. Since (G₀²)₁₁ = −dg_u/dE, this change is the energy derivative of ln(1 + iγg_u). The change in the number of states below E is therefore

ΔN(E) = −(1/π) Im ln(1 + iγg_u).

It starts from zero far below the bands, where g_u → 0. The imaginary part of g_u is never positive, so the argument of the logarithm has real part at least one and no extra phase jumps occur. Far above the bands ΔN returns to zero: the gap states are paid for by losses at energies outside the gap. Inside the gap,

ΔN(E) = −(1/π) arctan[γ/(y − u)].

Its derivative is D₁, as it should be.

For the cation chain y − u is negative and ΔN is positive; for the anion chain the signs are reversed. At the top of the valence band the sum over both chains and spins is −0.38 electrons per surface cell. A filled valence band alone therefore leaves the semiconductor side positively charged. Filling the gap states up to the neutrality level restores the missing electrons, and filling beyond it makes the interface negative.

The neutrality level follows from setting the sum of the two ΔN to zero. At one lateral wavevector,

γ_C/(U_C − y_C) = γ_A/(U_A + y_A),

where C and A label the two chains and U_A is the size of the downward anion shift. If both couplings are equal they cancel, and at that wavevector the level does not depend on the common bond strength. After the lateral average a weak dependence remains when the shifts differ: about 2 meV between γ = 0.05 and 5 eV for shifts of 1.2 and 1.5 eV. With equal shifts it lies at midgap by the model's electron-hole symmetry.

It is not a pure bulk constant, however. Raising the anion coupling γ_A alone by 25%, which is a 12% rise of its bond hopping v, removes more valence charge from the anion chain and moves the neutrality level up by 0.15 eV. A high gap density holds the Fermi level near neutrality; the interface bonding helps decide where neutrality is.

**From gap density to pinning**

Let N be the number of excess electrons per area on the semiconductor side. The metal carries the opposite charge. The resulting dipole raises electron energies in the semiconductor relative to the metal by (e²/ε₀)δN, with

δ = s/εᵢ + z̄/εₛ.

Here s is the separation between the metal charge and the first semiconductor layer, z̄ is the mean depth of the gap charge, and εᵢ and εₛ are the relative permittivities of the two regions. The semiconductor is treated as shifting rigidly, although the real potential varies within the tail. In a local estimate, letting each layer respond to its own potential lowers the slope found below from 0.20 to about 0.15.

Let μ be the Fermi level measured from midgap. Without the dipole it would be

μ₀ = χ + Eg/2 − W,

where χ is the electron affinity, Eg the gap and W the metal work function. Raising the semiconductor bands lowers the Fermi level relative to midgap, so

μ = μ₀ − (e²/ε₀)δN(μ).

Near neutrality N = Dμ in the symmetric model. Solving for μ gives μ = Sμ₀, with

S = 1/[1 + (e²/ε₀)Dδ].

The electron barrier is φ = Eg/2 − μ, and hence dφ/dW = S. With no gap density S = 1, and the barrier follows the work function. For large Dδ, S tends to zero, and the Fermi level is held at neutrality. This is negative feedback: a metal that tries to fill the gap states creates a dipole that lifts them away from its Fermi level.

Take s = 0.20 nm, εᵢ = 2 and εₛ = 12.9. The calculated mean depth is 0.192 nm, so

δ = 0.20/2 + 0.192/12.9 = 0.115 nm.

In units of eV and nm, e²/ε₀ is 18.1 eV nm and D is 1.94 /(eV nm²). Therefore

S = 1/(1 + 18.1 × 1.94 × 0.115) = 0.20.

Counting the charge from the complex levels of finite coupled chains, and solving for μ self-consistently, also gives 0.20.

For an affinity of 4.1 eV, metals with work functions of 4.3 and 5.3 eV would have barriers of 0.20 and 1.20 eV without the dipole. With it, the barriers are 0.61 and 0.81 eV. A change of 1 eV in work function moves the barrier by 0.20 eV, although the free surface had no level in the gap. The bonding and the interface geometry are held fixed in this comparison.

The metal may also undo the relaxation. Setting U = 0 with the same coupling raises D to 4.9×10¹⁴ /(eV cm²) and lowers S to 0.09. At midgap the orbital mismatch at the zone centre has fallen from 2.395 to 1.195 eV. Relaxation thus weakens the pinning here but does not prevent it. A weak bond can: with relaxation kept and γ = 0.05 eV, S is 0.81.

**Free surfaces and contacts respond to different charges**

At a doping of 10¹⁷ cm⁻³, band bending of 0.81 eV requires a depletion charge of 1.1×10¹² cm⁻². This is 0.24% of the surface cell density, 4.4×10¹⁴ cm⁻². A small density of charged defects can therefore bend the bands of a free surface strongly, and flat bands require a cleave with few of them.

In a contact, the compensating metal charge is close by. The same sheet charge placed across δ gives a potential step of 18.1 × 0.115 × 0.0107 = 0.022 eV. With the gap states present, their response reduces the shift of the Fermi level to 4 meV. A defect density sufficient to pin a free surface at this doping need not control an intimate contact.

**The model beside real GaAs**

Barriers on n-type GaAs are roughly 0.7 to 0.9 eV for many metals, so the calculated values have the right size. Their position near midgap is a consequence of the imposed symmetry, not a prediction. The chain mass, 0.068 electron masses, is close to that of GaAs conduction electrons, but the lateral masses, 1.1 along the long side of the surface cell and twice that along the short side, are far too heavy. Using the zone centre alone gives S = 0.15, and the corner alone 0.24, which shows the sensitivity to this fault. The interface permittivity matters more: changing εᵢ from 2 to 4 gives S = 0.30. The bulk value of εₛ is also doubtful for charge only 0.19 nm deep; replacing it by 3 gives S = 0.15 with the rigid shift, and less if the potential varies within the tail. Real contacts often break the assumption of an abrupt, unreacted interface with the same bonding for every metal. The cases computed above show what that can do: lifted relaxation halves S, and a 25% imbalance in γ moves neutrality by 0.15 eV, comparable with the whole barrier change between the two metals.

Temperature and the depletion field have smaller effects on the barrier height at this doping. Thermal smearing at 300 K changes the effective gap density by about 0.2%. Taking the full 0.81 eV barrier as band bending, which slightly overstates it, gives a maximum field of 0.15 MV/cm, below the rough breakdown field of 0.4 MV/cm. Image-force lowering is then 41 meV. The characteristic tunnelling energy is 6 meV against a thermal energy of 26 meV. Most electrons therefore cross near the top of the barrier, but more of them tunnel just below it than pass over it. Without image-force rounding, a WKB estimate gives a zero-bias current in each direction about eight times that of thermionic emission alone, as if the barrier were 53 to 55 meV lower. With rounding, the current is about three times the thermionic emission over the lowered barrier. This affects the current, not the barrier height calculated above. The characteristic energy grows as the square root of the doping, so in more heavily doped material the tunnelling share rises and electrons cross further below the top. The numerical output lists the values used.

Table of computed values

```
Gap: 1.42 eV
Site energy Delta: 0.5 eV
Hopping t1 at zone centre: 1.996 eV
Hopping t2: 2.5 eV
Fractional lateral fall of t1: 0.6
Relaxation shift U: 1.2 eV
Threshold shift: 1.041 eV
Lattice constant: 0.565 nm
Surface cell area: 0.2257 nm^2
Chain cell depth d: 0.3995 nm
Metal bond hopping: 2.5 eV
Metal hopping: 5 eV
Coupling half width: 1.25 eV
Unrelaxed cation level: 0.5 eV
Unrelaxed anion level: -0.5 eV
Relaxed free levels in gap: 0
y at midgap, cation, centre: -1.195 eV
Tail norm y' at midgap, centre: 2.391
Density decay length, centre: 0.6311 nm
Density decay length, corner: 0.1686 nm
Explicit/wide-band gap weight: 0.996
Valence deficit per surface cell: 0.3805 electrons
Midgap density, relaxed: 1.942e+14 /(eV cm^2)
Midgap density, relaxation lifted: 4.873e+14 /(eV cm^2)
Mean depth of gap charge: 0.1918 nm
Interface dipole gap s: 0.2 nm
Interface permittivity: 2
Semiconductor permittivity: 12.9
Constant e/eps0: 18.1 V nm
Dipole length delta: 0.1149 nm
Slope S, relaxed: 0.1985
Slope S, self-consistent count: 0.1985
Slope S, relaxation lifted: 0.08987
Slope S, half width 0.05 eV: 0.8147
Electron affinity: 4.1 eV
Work function 4.3 eV: barrier without dipole 0.200 eV, with dipole 0.609 eV
Work function 5.3 eV: barrier without dipole 1.200 eV, with dipole 0.807 eV
Neutral-level shift, anion width +25%: 0.1462 eV
Chain mass: 0.06793 m0
Lateral mass: 1.123 m0
Local gap at zone corner: 3.547 eV
S using zone centre only: 0.149
S using zone corner only: 0.2411
S with interface permittivity 4: 0.3049
Temperature: 300 K
Thermal energy: 25.85 meV
Thermal fractional change of D: 0.002095
Doping: 1e+17 cm^-3
Depletion sheet density: 1.073e+12 cm^-2
Surface cell density: 4.43e+14 cm^-2
Fermi shift by depletion charge: 4.427 meV
Maximum depletion field: 0.1505 MV/cm
Image-force lowering: 40.98 meV
Tunnelling energy E00: 6.272 meV
```
